# Oxygen-Dependent Wulff Shapes of Oxide Crystals at Fixed Volume, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. Facet free energies, the least-energy shape and the limits for a facet

### The physical question

An oxide crystallite is annealed in oxygen until its surfaces can rearrange. At one pressure it is a cube; at another its corners are cut by new facets. The bulk is the same compound in both cases. What has changed is the free energy of those terminations that hold more or less oxygen than the bulk formula requires. To predict the shape one needs each facet free energy as a function of the oxygen chemical potential, the shape of least total energy for given facet energies, and the condition under which a facet has any area.

The crystal is a monoxide MO, free-standing, unstrained and stable in bulk. Its bulk is taken as exactly stoichiometric, so all excess oxygen sits at the surface. Edge and corner energies are left out; the effect of edges is estimated in Part 2. Energies are in eV, lengths in nm, so facet free energies are in eV/nm².

### Facet free energy and excess oxygen

Let $\mu$ be the chemical potential of an oxygen atom. Its zero is half the energy of an O₂ molecule at 0 K, zero-point energy included. In equilibrium with the bulk oxide, the metal chemical potential satisfies $\mu_M+\mu=g$, where $g$ is the bulk free energy per MO unit.

Take a slab with two equal faces of area $A$ each, holding $N_M$ metal and $N_O$ oxygen atoms, with free energy $G$. The facet free energy is what remains after the atoms have been paid for at their chemical potentials, shared between two faces:
$$2A\gamma=G-N_M\mu_M-N_O\mu .$$
Inserting $\mu_M=g-\mu$ gives
$$\gamma=\frac{G-N_Mg-(N_O-N_M)\mu}{2A}.$$
For a fixed atomic arrangement, at fixed temperature, $G$ and $g$ do not depend on $\mu$. Hence
$$\frac{d\gamma}{d\mu}=-\Gamma,\qquad \Gamma=\frac{N_O-N_M}{2A}.$$
Here $\Gamma$ is the excess of oxygen over metal per area. An oxygen-rich termination becomes cheaper as $\mu$ rises, a metal-rich one dearer, and a stoichiometric one keeps its energy.

If a facet can choose among terminations $k$, equilibrium selects the lowest:
$$\gamma(\mu)=\min_k\left(\gamma_k^0-\Gamma_k\mu\right),$$
where $\gamma_k^0$ is the value at $\mu=0$. The lower envelope of straight lines is continuous and concave. Its slope jumps where the termination changes, but its value does not.

Thermal mixing of arrangements $s$, with energies $E_s$ and excess atom numbers $n_s$ on area $A$, replaces the minimum by
$$A\gamma=-kT\ln\Xi,\qquad \Xi=\sum_s e^{-(E_s-\mu n_s)/kT}.$$
Differentiating the logarithm brings down $n_s/kT$ with its statistical weight, so
$$A\frac{d\gamma}{d\mu}=-kT\,\frac{1}{\Xi}\sum_s\frac{n_s}{kT}e^{-(E_s-\mu n_s)/kT}=-\langle n\rangle .$$
The law survives with the mean excess in place of a fixed one. It was tested on a ring of eight sites with binding energy −1.3 eV and neighbour repulsion 0.2 eV, at 1000 K and three values of $\mu$: the numerical slope agreed with minus the explicitly averaged occupation.

### What is held fixed

The number of metal atoms in the particle is fixed, while oxygen is exchanged with the gas. Place the geometrical surface so that the enclosed volume is $N_M$ times the bulk volume per formula unit. The excess oxygen is then counted relative to the metal, as in $\Gamma$. The free energy that the gas reservoir drives to a minimum is
$$G-\mu N_O=N_M(g-\mu)+\sum_i\gamma_iA_i .$$
The first term does not depend on shape. Fixed metal content therefore means minimising $\Omega=\sum_i\gamma_iA_i$ at fixed volume $V$.

### Polar {111} terminations of rocksalt

Along a $\langle111\rangle$ direction, rocksalt consists of alternating O and M planes. The surface cell has area $a_c=\sqrt3a^2/4$, with $a$ the cubic lattice constant, and a full plane has one ion per cell.

A slab that begins and ends with full O planes has one more O plane than M planes. The excess is one atom per cell for two faces, or $+1/2$ per face. Full metal planes at both ends give $-1/2$. In the octopolar reconstruction the outermost plane is one quarter full and the next is three quarters full. With O outermost on both sides, the slab loses $2\times3/4$ oxygen and $2\times1/4$ metal atoms per cell, so
$$N_O-N_M=1-\tfrac32+\tfrac12=0 .$$
This termination is stoichiometric.

Charge shows why it may form. Assign formal charges $\pm2e$ to the ions and add up the charge per cell from the surface inwards. By Gauss's law this sum sets the field in each gap between planes. A bare stack that starts with O and ends with M gives
$$-2,\;0,\;-2,\;0,\dots$$
in units of $e$. The mean is $-1$, so the potential grows in proportion to thickness. The octopolar surface gives
$$-\tfrac12,\;+1,\;-1,\;+1,\;-1,\dots$$
which averages to zero inside. A full O termination on both sides of a neutral slab needs one hole per cell and face. Its outer plane then carries $-1$, and the sum again alternates between $-1$ and $+1$. The energy of these holes belongs to $\gamma_O^0$; it is not an extra term.

For $a=0.42$ nm, $a_c=0.07638$ nm². The mean charge of the bare stack is then 210 µC/cm². With a relative permittivity of 10, chosen as a round value, the field would be 237 MV/cm, or about 24 V across each nanometre. An insulator with a gap of a few eV cannot sustain this over more than a fraction of a nanometre before charge moves across the gap. An energy computed for an uncompensated slab is therefore not a usable $\gamma$.

### The shape of least energy

Let $\mathbf n_i$ be the outward unit normals of the allowed facets. They must be able to enclose a finite body, and all $\gamma_i$ are positive. Define the Wulff body
$$W=\{\mathbf x:\ \mathbf n_i\cdot\mathbf x\le\gamma_i\ \text{for all } i\},$$
with volume $V_W$. Its coordinates have the dimension of energy per area. The claim is that, among convex polyhedra $K$ with these normals and volume $V$, the scaled copy $\lambda W$ with $\lambda^3V_W=V$ has the least $\Omega$, and that it is unique up to translation.

**A map from $K$ to $W$.** Cut both bodies by planes of constant $x_1$. Let $S_K(x_1)$ and $S_W(y_1)$ be the section areas. Choose $y_1=T_1(x_1)$ so that the same fraction of volume lies on its lower side in both bodies. Within the matched sections, choose $y_2=T_2(x_1,x_2)$ so that the same fraction of area lies on its lower side. Finally map each remaining chord, of length $\ell_K$, linearly onto the matched chord of length $\ell_W$. Differentiating the equal fractions gives
$$\partial_1T_1=\frac{S_K/V}{S_W/V_W},\qquad \partial_2T_2=\frac{\ell_K/S_K}{\ell_W/S_W},\qquad \partial_3T_3=\frac{\ell_W}{\ell_K}.$$
All three are positive, and their product is $V_W/V$. The arithmetic mean of positive numbers is at least their geometric mean, so
$$\operatorname{div}\mathbf T=\partial_1T_1+\partial_2T_2+\partial_3T_3\ge3\left(\frac{V_W}{V}\right)^{1/3}.$$

**The bound.** Shrink $K$ by a factor $s<1$ about an interior point. For polyhedra the ends and lengths of chords are piecewise linear, so $\mathbf T$ is Lipschitz on the shrunken body $K_s$ and the divergence theorem applies. The points $\mathbf T$ lie in $W$, hence $\mathbf T\cdot\mathbf n_i\le\gamma_i$. The shrunken body has the same normals and areas $s^2A_i$. Therefore
$$3\left(\frac{V_W}{V}\right)^{1/3}s^3V\le\int_{K_s}\operatorname{div}\mathbf T\,dV=\oint_{\partial K_s}\mathbf T\cdot\mathbf n\,dA\le s^2\sum_i\gamma_iA_i .$$
Letting $s\to1$ gives
$$\Omega\ge3V^{2/3}V_W^{1/3}.$$

**The bound is reached.** Every facet of $W$ with positive area $A_i^W$ lies at distance $\gamma_i$ from the origin. Dividing $W$ into pyramids with their tips at the origin gives $V_W=\frac13\sum_i\gamma_iA_i^W$. For $\lambda W$,
$$\Omega=\lambda^2\sum_i\gamma_iA_i^W=3\lambda^2V_W=3V^{2/3}V_W^{1/3}.$$
In the best shape each facet present is at distance $\lambda\gamma_i$ from a common centre.

**Uniqueness.** If $K$ reaches the bound, the two means agree almost everywhere, so all three derivatives equal $r=(V_W/V)^{1/3}$. Then $T_1=rx_1+c$. Let $\mathbf e$ be the first axis, which may be chosen in any direction. The map carries the uniform distribution on $K$ to that on $W$, so the mean positions obey $\bar{\mathbf x}_W\cdot\mathbf e=r\,\bar{\mathbf x}_K\cdot\mathbf e+c$. Thus $c=\mathbf b\cdot\mathbf e$ with one vector $\mathbf b=\bar{\mathbf x}_W-r\bar{\mathbf x}_K$ for all directions. The farthest extents of $W$ and $rK+\mathbf b$ then agree in every direction. Closed convex bodies with this property coincide, so $K$ is a scaled and shifted $W$.

Two numerical tests used energies 1, 1.10 and 1.05 for {100}, {110} and {111}. Direct minimisation over plane distances returned the same ratios to within 0.001. In 300 random bodies, with each of the 26 plane distances changed independently by up to 30 %, the smallest energy was 2.9 % above the Wulff value at equal volume.

### Polar crystals without inversion

A slab of a crystal without inversion symmetry may have unavoidably different faces, and then yields the sum of two energies. Some of this ambiguity is harmless. If every $\gamma_i$ is replaced by $\gamma_i+\mathbf c\cdot\mathbf n_i$ with one vector $\mathbf c$, the conditions become $\mathbf n_i\cdot(\mathbf x-\mathbf c)\le\gamma_i$, and $W$ is only translated. The freedom must be applied to all facets together. When the other facets are parallel to the polar axis, a shift along that axis leaves them unchanged, and the sum for the two polar faces fixes the shape. With inclined facets, their energies must be given in the same convention. Rocksalt has inversion symmetry, so its opposite faces are equivalent.

### When a facet is present

For a facet family $f$, let $P_f$ be the polyhedron bounded by the other families, assumed finite, and let
$$s_f=\max_{\mathbf x\in P_f}\mathbf n_f\cdot\mathbf x .$$
If $\gamma_f\ge s_f$, the planes of $f$ at most touch $P_f$ and have no area. If $\gamma_f<s_f$, they cut off part of it. At least one plane of the family then has area, and by crystal symmetry all have. The condition for presence is therefore $\gamma_f<s_f$.

For cubic {100}, {110} and {111}, each maximum follows from adding inequalities and naming a point that attains the result.

For {111}, the cube planes give $x+y+z\le3\gamma_{100}$. The three conditions $x+y,\ y+z,\ z+x\le\sqrt2\gamma_{110}$ add to $x+y+z\le3\gamma_{110}/\sqrt2$. Both bounds divided by $\sqrt3$ limit $s_{111}$. The point $x=y=z=\min(\gamma_{100},\gamma_{110}/\sqrt2)$ is allowed and attains the smaller:
$$\gamma_{111}<\min\left(\sqrt3\,\gamma_{100},\ \sqrt{3/2}\,\gamma_{110}\right).$$

For {110}, the cube planes give $x+y\le2\gamma_{100}$. Adding $x+y+z$ and $x+y-z$, each at most $\sqrt3\gamma_{111}$, gives $x+y\le\sqrt3\gamma_{111}$. The point $x=y=\min(\gamma_{100},\sqrt3\gamma_{111}/2)$, $z=0$ attains the smaller. Division by $\sqrt2$ yields
$$\gamma_{110}<\min\left(\sqrt2\,\gamma_{100},\ \sqrt{3/2}\,\gamma_{111}\right).$$

For {100}, adding $x+y$ and $x-y$ gives $x\le\sqrt2\gamma_{110}$, and adding $x+y+z$ and $x-y-z$ gives $x\le\sqrt3\gamma_{111}$. A point on the $x$ axis attains the smaller:
$$\gamma_{100}<\min\left(\sqrt3\,\gamma_{111},\ \sqrt2\,\gamma_{110}\right).$$

These limits were tested against facet areas for random energies between 0.6 and 1.8. Of 500 triples, those within 0.2 % of a limit were set aside; more than 400 remained, and all agreed.

## Part 2. Oxygen-driven changes of facets and a worked rocksalt oxide

### Symbols and results carried over

The oxygen chemical potential $\mu$ is measured from half an O₂ molecule at 0 K. A facet has free energy $\gamma$ and excess oxygen $\Gamma$ per area, with $d\gamma/d\mu=-\Gamma$. At fixed volume $V$, the best shape is $\lambda W$, where $W$ has planes at distances $\gamma_i$, volume $V_W$ and facet areas $A_i^W$, and $\lambda=(V/V_W)^{1/3}$. Its energy is $\Omega_{\min}=3V^{2/3}V_W^{1/3}$. Next to {100} alone, {111} is present when $\gamma_{111}<\sqrt3\gamma_{100}$; next to {111} alone, {100} is present when $\gamma_{100}<\sqrt3\gamma_{111}$. The lattice constant is $a$ and the {111} surface cell has area $a_c$.

### How oxygen moves a facet across its limit

The margin $\sqrt3\gamma_{100}-\gamma_{111}$ must be positive for {111} to cut the corners of a cube. Its slope is
$$\frac{d}{d\mu}\left(\sqrt3\gamma_{100}-\gamma_{111}\right)=\Gamma_{111}-\sqrt3\,\Gamma_{100}.$$
More oxygen favours the new facet if its excess exceeds $\sqrt3$ times that of {100}. A positive excess alone is not enough, because the cube faces may take up oxygen too.

A change of termination is a separate event. At such a change $\gamma$ is continuous, so the sign of the margin does not switch there, unless the margin happens to be zero at the same point. If the facet is absent, its termination changes without any effect on the equilibrium shape.

### Volumes and areas between cube and octahedron

Suppose {110} is absent. Write $g=\gamma_{100}$ and $D=\sqrt3\gamma_{111}$. Then $W$ is the part of the cube $|x|,|y|,|z|\le g$ with $|x|+|y|+|z|\le D$.

If $D\ge3g$, no corner is cut. Below this value each corner loses a tetrahedron with three perpendicular legs $c=3g-D$ and volume $c^3/6$. Neighbouring cuts share an edge of length $2g$ and do not overlap while $c\le g$. Thus, for $2g\le D\le3g$,
$$V_W=8g^3-\tfrac43(3g-D)^3 .$$

For $g\le D\le2g$, start from the octahedron instead. It consists of eight tetrahedra with legs $D$, so its volume is $4D^3/3$. The plane $x=g$ removes a tip whose section at $x$ is a square of area $2(D-x)^2$. The tip volume is
$$\int_g^D2(D-x)^2dx=\tfrac23(D-g)^3 .$$
Two tips cannot overlap, since $x>g$ and $y>g$ would imply $x+y>2g\ge D$. Removing six tips leaves
$$V_W=\tfrac43D^3-4(D-g)^3 .$$

Moving all planes of one family outwards by $\delta$ adds their area times $\delta$ to first order. Hence
$$A_f^W=\frac{\partial V_W}{\partial\gamma_f}.$$
With $dD/d\gamma_{111}=\sqrt3$, differentiation gives in the first interval
$$A_{111}^W=4\sqrt3(3g-D)^2,\qquad A_{100}^W=24g^2-12(3g-D)^2,$$
and in the second
$$A_{111}^W=\sqrt3\left[4D^2-12(D-g)^2\right],\qquad A_{100}^W=12(D-g)^2 .$$
At $D=2g$ the triangles on neighbouring corners meet and the body is a cuboctahedron. At $D=g$ the squares vanish. These volumes and areas agreed with polyhedra built by enumerating vertices, for $\gamma_{111}/\gamma_{100}=0.5,\ 0.7,\ 1.0,\ 1.3,\ 1.6$ and $1.9$.

### The onset is continuous

Let $e=3-D/g$, so that the leg of the corner cut is $eg$. Relative to the area $24g^2$ of the uncut cube,
$$\frac{A_{111}^W}{24g^2}=\frac{4\sqrt3e^2}{24}=\frac{e^2}{2\sqrt3}.$$
The volume is $V_W=8g^3(1-e^3/6)$, and the cube has $\Omega_{\rm cube}=6gV^{2/3}$. Expanding the cube root to leading order,
$$\Omega_{\min}=\Omega_{\rm cube}\left(1-\frac{e^3}{6}\right)^{1/3}\simeq\Omega_{\rm cube}\left(1-\frac{e^3}{18}\right).$$
If {100} carries no excess oxygen, $e=\sqrt3\Gamma_{111}(\mu-\mu^*)/g$ above an onset $\mu^*$ on an oxygen-rich termination. The facet area grows as the square of the distance from onset, and the energy gain as its cube. Within this model the facet starts with zero area, and near onset a small visible facet corresponds to an even smaller gain in energy. Both laws were tested on an enumerated polyhedron with $e=0.1$; the energy gain agreed to within 0.1 % of itself.

We now have the least-energy shape for given facet energies, the limits for each facet to be present, and the continuous growth of {111} from zero area when edge energy is left out. What remains is to find the total excess oxygen, convert $\mu$ to pressure and temperature, and work through a model rocksalt oxide with estimates of the effects left out.
